# Valley splitting at a sharp Si(001) interface: the constant-density assumption

## 1. Result and premises

Conventions:

- $z>0$ is the semiconductor, $z<0$ the barrier. $q>0$ is the elementary charge.
- $F>0$ is the field strength that presses electrons to the interface. Potential energy: $qFz$ for $z>0$, $U_0$ for $z<0$.
- $\psi(z)$ is the real, normalised envelope of the lowest subband. $n(z)=\psi^2$, $n_0=n(0)$.
- The two valleys sit at $\pm k_0$ along $z$.

Premises: a flat interface; one parabolic envelope equation with the same mass $m$ on both sides; first-order coupling of the two valley states; one Fourier component $C_0$ of the product of their lattice-periodic parts; coupling by the barrier potential $U(z)$ alone (section 6 puts the field term back).

The coupling is

$$\Delta = C_0 I,\qquad I=\int_{-\infty}^{\infty} n\,U\,e^{-2ik_0z}\,dz .$$

The matrix with equal diagonal energies and off-diagonal elements $\Delta$, $\Delta^*$ has levels split by

$$E_v=2|\Delta| .$$

For a sharp step the standard result is

$$E_v^{(0)}=\frac{|C_0|\,qF}{k_0}. $$

For a step smeared by a Gaussian of standard deviation $\sigma$ it is multiplied by $e^{-2k_0^2\sigma^2}$.

The assumption examined here: **the density $n$ is constant over the lengths that matter in $I$**, namely $1/(2k_0)$ and $\sigma$.

## 2. Where the assumption enters

Integrate by parts. The boundary terms vanish because $n\to0$ on both sides:

$$I=\frac{1}{2ik_0}\int_{-\infty}^{\infty}\left(n\,U'+n'\,U\right)e^{-2ik_0z}\,dz .$$

The assumption does two things:

1. It drops $n'U$.
2. It replaces $n$ by $n_0$ in $nU'$.

For a sharp step, $U'=-U_0\,\delta(z)$, so the second replacement changes nothing. What remains is

$$|I|=\frac{U_0n_0}{2k_0}.$$

For a smeared step, $-U'/U_0$ is a normalised Gaussian, whose Fourier integral at wave number $2k_0$ is $e^{-2k_0^2\sigma^2}$. This is the smearing factor.

The value of $U_0n_0$ follows from the balance of forces. In a bound state the mean force is zero:

$$U_0n_0=qF\,(1-P),\qquad P=\int_{-\infty}^{0}n\,dz .$$

With $P$ set to zero, $U_0n_0=qF$, and $E_v^{(0)}$ follows. The size of $P$ is computed in section 6.

So for the sharp step the assumption sits in the dropped term $n'U$. That term lives inside the barrier, where $U=U_0$ and the envelope decays.

## 3. First correction

For $z<0$ the envelope equation gives

$$n=n_0e^{2\kappa z},\qquad \kappa=\frac{\sqrt{2m(U_0-E)}}{\hbar},$$

with $E$ the subband energy. Repeated integration by parts for the sharp step gives

$$\int_{-\infty}^{0}n\,e^{-2ik_0z}dz=\frac{i n_0}{2k_0}+\frac{n'(0^-)}{4k_0^2}-\frac{i\,n''(0^-)}{8k_0^3}+\dots$$

Insert $n'(0^-)=2\kappa n_0$ and $n''(0^-)=4\kappa^2n_0$, and write $r=\kappa/k_0$:

$$I=\frac{iU_0n_0}{2k_0}\left(1-ir-r^2+\dots\right).$$

Read the bracket term by term:

- The term linear in $r$ is a quarter turn out of phase with the leading term. To first order in $r$ it turns the phase of $\Delta$ and leaves $|\Delta|$ unchanged.
- The modulus changes at order $r^2$. Two terms contribute there: $+\tfrac12r^2$ from the square of the linear term, and $-r^2$ from the quadratic term.

The sum is

$$E_v=E_v^{(0)}\left(1-\frac{\kappa^2}{2k_0^2}+\dots\right).$$

Trap: stopping after $n'$ gives the modulus $\sqrt{1+r^2}$, an increase. The sign of the correction comes out right once $n''$ is kept.

## 4. All orders for the sharp step

The exponential can be integrated directly:

$$I=\frac{U_0n_0}{2(\kappa-ik_0)} .$$

With $U_0n_0=qF$,

$$\boxed{E_v=\frac{|C_0|\,qF}{\sqrt{k_0^2+\kappa^2}}}$$

Define the energy $E_k=\hbar^2k_0^2/(2m)$. Then

$$\frac{E_v}{E_v^{(0)}}=\frac{1}{\sqrt{1+(U_0-E)/E_k}} .$$

Consequences:

- The assumption amounts to $U_0-E\ll E_k$. A high barrier works against it: the higher the barrier, the faster $n$ decays inside it.
- $(1+x)^{-1/2}$ is convex, so it lies above its tangent $1-x/2$ for $x>0$. The first correction therefore overstates the lowering.
- For $\kappa\gg k_0$ the result tends to $|C_0|qF/\kappa$. The density then dies out before the phase factor has turned.

## 5. Size in the inversion layer

**Field.** Let one subband hold $N_s$ electrons per area, and let the depletion charge $N_\text{dep}$ lie beyond the layer. For this average, normalise $n$ on $z>0$. Gauss's law gives

$$F(z)=\frac{q}{\varepsilon_r\varepsilon_0}\left[N_\text{dep}+N_s\int_z^\infty n\,dz'\right].$$

Averaged over $n$, the integral gives $\tfrac12$. The triangular model takes this average as its uniform field:

$$F=\frac{q\,(N_\text{dep}+N_s/2)}{\varepsilon_r\varepsilon_0}.$$

For $N_\text{dep}+N_s/2=$ 10¹² cm⁻² and $\varepsilon_r=$ 11.7 (compiled value for Si at 300 K, Ioffe Institute), $F=$ 0.0155 V/nm.

**Assumed model parameters.** Lattice constant $a=$ 0.54 nm; valley position $k_0=$ 0.85 $\times\,2\pi/a$; mass $m=$ 0.9 free-electron masses on both sides; barrier $U_0=$ 3 eV. The results below belong to this model.

**Subband energy.** Let $\ell=[\hbar^2/(2mqF)]^{1/3}$ and $E=\epsilon\,qF\ell$. For $z>0$ the decaying solution is $\mathrm{Ai}(z/\ell-\epsilon)$. Matching value and slope at $z=0$ gives

$$\mathrm{Ai}'(-\epsilon)=\kappa\ell\,\mathrm{Ai}(-\epsilon).$$

The lowest root gives $E=$ 48.7 meV.

**Numbers.**

| Quantity | Value |
|---|---|
| $k_0$ | 9.89 nm⁻¹ |
| $\kappa$ | 8.35 nm⁻¹ |
| $r=\kappa/k_0$ | 0.844 |
| $E_k$ | 4.14 eV |
| $E_v^{(0)}/\lvert C_0\rvert$, constant density | 1.56 meV |
| first correction, $-r^2/2$ | −35.6 % |
| all orders, $E_v/E_v^{(0)}-1$ | −23.6 % |
| $E_v/\lvert C_0\rvert$, all orders | 1.19 meV |

The relative corrections do not depend on $C_0$. Since $r$ is not small here, the closed form is the one to use.

The dropped term $n'U$ has a modulus $r/\sqrt{1+r^2}=$ 0.645 times that of the kept term. The splitting falls by a smaller fraction because the two terms are not exactly opposite in phase.

**Other barriers.** Same $k_0$ and $m$, $P$ set to zero, with assumed values of $U_0-E$:

| $U_0-E$ (eV) | Lowering, first correction (%) | Lowering, all orders (%) |
|---|---|---|
| 0.1 | 1.21 | 1.19 |
| 0.3 | 3.62 | 3.44 |
| 1 | 12.1 | 10.3 |

The parabolic relation between $\kappa$ and $U_0-E$ is a premise of these numbers. If $\kappa$ is set independently, the integral in section 4 still holds for an exponential density. The replacement $U_0n_0=qF$ still needs the force balance with equal masses.

## 6. Two terms left out on the way

**Penetration in the force balance.** The exponential density gives $P=n_0/(2\kappa)$. With $U_0n_0=qF(1-P)$,

$$P=\frac{s}{1+s},\qquad s=\frac{qF}{2\kappa U_0}.$$

Here $P=$ 3.1 × 10⁻⁴. Setting $P$ to zero in the force balance thus changes $U_0n_0$ by this fraction.

**The field potential as a coupling.** Add

$$\int_0^\infty n\,qFz\,e^{-2ik_0z}\,dz$$

to $I$, and keep $P$. Numerical integration with the matched Airy envelope gives a splitting that differs from the boxed formula by a fraction 2 × 10⁻⁴.

For the barrier $U_0$ and field $F$ of section 5, both effects are far below the correction from $n'U$. A small probability in the barrier does not make the decay there harmless: the coupling weights that probability with $U_0$, and $U_0n_0$ stays tied to $qF$.

## 7. What happens to the linear field law

$E_v^{(0)}$ is linear in $F$. In the boxed formula $\kappa$ depends on $F$ through $E$. Differentiate at fixed $U_0$:

$$\frac{d\ln E_v}{d\ln F}=1+\frac{F\,dE/dF}{2\,(E_k+U_0-E)} .$$

The Hellmann–Feynman theorem gives

$$F\,\frac{dE}{dF}=qF\int_0^\infty n\,z\,dz .$$

The virial theorem gives twice the kinetic energy as the mean of $z\,dV/dz$, where $V$ is the full potential. The step adds nothing, since it sits at $z=0$. Hence

$$E=\frac32\,F\,\frac{dE}{dF}+U_0P,\qquad F\,\frac{dE}{dF}=\frac23\,(E-U_0P).$$

The exponent exceeds 1 by 0.0022 in this setting. Dropping the constant-density assumption therefore changes the prefactor much more than the power of $F$.

## 8. A consequence for reading interface widths

Suppose a splitting is interpreted with the constant-density formula, and any lowering is put down to Gaussian smearing. A sharp step then returns an apparent width $\sigma_*$ from

$$e^{-2k_0^2\sigma_*^2}=\frac{1}{\sqrt{1+r^2}},\qquad \sigma_*=\frac{\sqrt{\ln(1+r^2)}}{2k_0}.$$

In the model, $\sigma_*=$ 0.037 nm, although the interface has no width at all. This inference needs $|C_0|$, $F$ and $k_0$ to be known.

The boxed formula should not simply be multiplied by $e^{-2k_0^2\sigma^2}$ for a smeared barrier. That factor was derived with constant $n$ across the smeared region, which is the assumption just dropped.

## 9. Problem

*At what $U_0-E$ does the all-orders lowering reach one tenth?*

Set $1/\sqrt{1+(U_0-E)/E_k}=9/10$. Then

$$U_0-E=\left(\frac{100}{81}-1\right)E_k=\frac{19}{81}\,E_k,$$

which is 0.971 eV for the assumed $k_0$ and $m$.